# Kohn anomalies of free-electron metals in one, two and three dimensions

When a lattice wave passes through a metal, the displaced ions set up a periodic potential and the conduction electrons rearrange to lower their energy in it. This softens the restoring force on the ions. How much it softens depends on how easily the electrons form a density wave of wavenumber \(q\). At zero temperature the occupied states end abruptly at the Fermi wavenumber \(k_F\), and a wave with \(q=2k_F\) just spans the Fermi sea. Does this sharp edge leave a mark on the phonon frequency, and how does the mark depend on dimension?

I take free electrons with two spin states, \(\varepsilon_k=\hbar^2k^2/2m\), at zero temperature. The ions move slowly enough for the electrons to follow; the limit of that assumption is worked out at the end. The ions are treated as a continuum, so a wave acts on the electrons at the single wavevector \(\mathbf q\). In a crystal it also acts at \(\mathbf q+\mathbf G\) for every reciprocal lattice vector \(\mathbf G\), and the mark appears wherever \(|\mathbf q+\mathbf G|=2k_F\). With one free electron per atom, \(2k_F\) lies outside the first Brillouin zone of the bcc, fcc and square lattices and on the zone boundary of a chain, so this folding decides where the mark is seen.

## The response that has to be calculated

Let the ions produce the weak potential \(2V\cos(\mathbf q\cdot\mathbf r)=V(e^{i\mathbf q\cdot\mathbf r}+e^{-i\mathbf q\cdot\mathbf r})\). It couples \(\mathbf k\) to \(\mathbf k\pm\mathbf q\). There is no first-order energy for \(q\neq0\), and the second-order energy per unit volume (length in 1D, area in 2D) is

\[
\Delta E=2V^2\!\int\!\frac{d^dk}{(2\pi)^d}\,f_k\left[\frac1{\varepsilon_k-\varepsilon_{k+q}}+\frac1{\varepsilon_k-\varepsilon_{k-q}}\right],
\]

where \(f_k\) is 1 inside the Fermi sea and 0 outside, and the leading 2 counts spin. Replacing \(\mathbf k\) by \(\mathbf k+\mathbf q\) in the second term gives \(f_{k+q}/(\varepsilon_{k+q}-\varepsilon_k)\). Hence \(\Delta E=-\chi V^2\), with the positive response

\[
\chi_d(q)=2\int\frac{d^dk}{(2\pi)^d}\,\frac{f_k-f_{k+q}}{\varepsilon_{k+q}-\varepsilon_k}.
\]

This is the static Lindhard function. The denominator vanishes when \(\mathbf k\) and \(\mathbf k+\mathbf q\) are degenerate. If both are occupied, the numerator is zero: the potential pushes one level up and the other down by the same amount, and the sum does not change.

For integration it helps to have a single \(f_k\). In the second term substitute \(\mathbf k\to-\mathbf k-\mathbf q\). Then \(f_{k+q}\to f_k\), and the two energies in the denominator change places, so the second term becomes equal to the first. The separate terms do have poles, but the substitution maps a thin slab around the degenerate plane onto itself. Leaving out that symmetric slab and shrinking it defines the principal value, written P. With \(\varepsilon_{k+q}-\varepsilon_k=\hbar^2(q^2+2\mathbf k\cdot\mathbf q)/2m\),

\[
\chi_d(q)=\frac{8m}{\hbar^2}\,\mathrm P\!\int\frac{d^dk}{(2\pi)^d}\,\frac{f_k}{q^2+2\mathbf k\cdot\mathbf q}.
\]

I write \(\chi_d=N_dF_d(x)\), where \(N_d\) is the density of states at the Fermi energy for both spins, and

\[
x=\frac{q}{2k_F},\qquad y=x-1 .
\]

## One dimension

The occupied states run from \(-k_F\) to \(k_F\), so

\[
\chi_1=\frac{4m}{\pi\hbar^2}\,\mathrm P\!\int_{-k_F}^{k_F}\frac{dk}{q^2+2kq}
=\frac{2m}{\pi\hbar^2q}\ln\left|\frac{q+2k_F}{q-2k_F}\right| .
\]

The integral supplied a factor \(1/2q\), and one \(q\) cancelled inside the logarithm. The electron density is \(2k_F/\pi\). Its derivative with respect to the Fermi energy \(E_F\), using \(dE_F/dk_F=\hbar^2k_F/m\), is \(N_1=2m/(\pi\hbar^2k_F)\). Dividing,

\[
F_1(x)=\frac1{2x}\ln\left|\frac{1+x}{1-x}\right| .
\]

As a check on the factors, for \(x\to0\) the logarithm tends to \(2x\) and \(F_1\to1\). A very long wave simply shifts the local Fermi level, and the response is then the density of states.

Near \(2k_F\), \(F_1=\ln[(2+y)/|y|]/(2+2y)\), so

\[
F_1\simeq\tfrac12\ln\frac2{|y|},
\]

with corrections of order \(|y|\ln(2/|y|)\). The response diverges on both sides. The cause is visible in the energy cost of an excitation. At \(q=2k_F\), take an electron at \(k=-k_F+p\) and move it to \(k_F+p\). The cost is \(\hbar^2(4k_F^2+4kk_F)/2m=2\hbar^2k_Fp/m\), which is proportional to \(p\). Summing the inverse cost over \(p\) gives \(\int dp/p\), a logarithm.

At \(y=-0.01\) and \(+0.01\) the defining integral gives 2.673 and 2.625, against 2.649 from the leading form. The divergence is slow: each factor of ten in \(|y|\) adds \(\tfrac12\ln10\approx1.15\).

## From one dimension to more: slicing the sea

In higher dimensions the denominator contains only the component of \(\mathbf k\) along \(\mathbf q\). For each fixed transverse wavevector \(\mathbf k_\perp\), the occupied states therefore form a one-dimensional sea of half-width \(\kappa=\sqrt{k_F^2-k_\perp^2}\), and

\[
\chi_d(q)=\int\frac{d^{d-1}k_\perp}{(2\pi)^{d-1}}\;\frac{2m}{\pi\hbar^2q}\ln\left|\frac{q+2\kappa}{q-2\kappa}\right| .
\]

Each slice has its own divergence at \(q=2\kappa\). Only the longest chord, through the centre, diverges at \(2k_F\). The remaining question is what survives the sum over slices.

## Two dimensions

Set \(k_\perp=k_Ft\) and \(\kappa=k_Fs\), with \(s=\sqrt{1-t^2}\). Then

\[
\chi_2=\frac{k_F}{2\pi}\,\frac{2m}{\pi\hbar^2q}\,I(x)=\frac{m}{2\pi^2\hbar^2x}\,I(x),\qquad
I(x)=\int_{-1}^1dt\,\ln\left|\frac{x+s}{x-s}\right| .
\]

The density \(k_F^2/2\pi=mE_F/\pi\hbar^2\) gives \(N_2=m/\pi\hbar^2\), so \(F_2=I/(2\pi x)\).

The integral is easier after differentiation with respect to \(x\), because the logarithm becomes a rational function. The derivative of an integrated logarithmic singularity is a principal value:

\[
\frac{dI}{dx}=\mathrm P\!\int_{-1}^1dt\left[\frac1{x+s}-\frac1{x-s}\right]=-2\,\mathrm P\!\int_{-1}^1\frac{s\,dt}{x^2-s^2}.
\]

With \(t=\sin\theta\), \(s=\cos\theta\), \(dt=\cos\theta\,d\theta\), and the identity \(\cos^2\theta/(x^2-\cos^2\theta)=-1+x^2/(x^2-\cos^2\theta)\),

\[
\frac{dI}{dx}=2\pi-2x^2J,\qquad J=\mathrm P\!\int_{-\pi/2}^{\pi/2}\frac{d\theta}{x^2-\cos^2\theta}.
\]

Now put \(u=\tan\theta\), so that \(\cos^2\theta=1/(1+u^2)\) and \(d\theta=du/(1+u^2)\):

\[
J=\mathrm P\!\int_{-\infty}^{\infty}\frac{du}{x^2u^2+x^2-1}.
\]

For \(x>1\) there is no pole and \(J=\pi/(x\sqrt{x^2-1})\). For \(0<x<1\), let \(b^2=(1-x^2)/x^2\). The integrand is \(1/[x^2(u^2-b^2)]\), with antiderivative \(\ln|(u-b)/(u+b)|/(2bx^2)\). This vanishes at both infinities. Across a pole, its values at equal small distances on the two sides become equal, so the poles contribute nothing. Hence \(J=0\).

At \(x=0\) the logarithm in \(I\) is zero, so \(I(0)=0\) and \(I=2\pi x\) up to \(x=1\). Above that, \(dI/dx=2\pi-2\pi x/\sqrt{x^2-1}\). Since \(I\) is continuous at \(x=1\), integration gives \(I=2\pi(x-\sqrt{x^2-1})\). Therefore

\[
F_2(x)=\begin{cases}1,&x\le1,\\[2pt] 1-\sqrt{1-1/x^2},&x>1.\end{cases}
\]

The large-\(x\) limit tests the integration constant. The result gives \(I\to\pi/x\). Directly, the logarithm tends to \(2s/x\), and \(\int s\,dt=\pi/2\) is half the area of a unit disc, which again gives \(\pi/x\).

Just above \(2k_F\), \(1-1/x^2\simeq2y\), so

\[
F_2\simeq1-\sqrt{2y}\qquad(y>0).
\]

The response is finite and flat up to \(2k_F\), then drops with slope \(-1/\sqrt{2y}\). The cusp is one-sided. At \(y=0.01\) the defining integral gives 0.8596 and the leading form 0.8586.

## Three dimensions

The slices with a given \(\kappa\) now form a ring. From \(k_\perp^2+\kappa^2=k_F^2\), the magnitudes obey \(k_\perp dk_\perp=\kappa\,d\kappa\), so \(d^2k_\perp/(2\pi)^2\) becomes \(\kappa\,d\kappa/2\pi\). With \(\kappa=k_Fu\),

\[
\chi_3=\frac{mk_F^2}{\pi^2\hbar^2q}\,K,\qquad K=\int_0^1du\,u\ln\left|\frac{x+u}{x-u}\right| .
\]

The density \(k_F^3/3\pi^2\) gives \(N_3=mk_F/\pi^2\hbar^2\), hence \(F_3=K/(2x)\).

Integrate by parts, choosing \((u^2-x^2)/2\) as the antiderivative of \(u\), because it vanishes where the logarithm is singular. The derivative of the logarithm is \(1/(x+u)+1/(x-u)=2x/(x^2-u^2)\). The boundary term at \(u=0\) is zero, and

\[
K=\frac{1-x^2}2\ln\left|\frac{1+x}{1-x}\right|-\int_0^1\frac{u^2-x^2}{2}\,\frac{2x}{x^2-u^2}\,du
=\frac{1-x^2}2\ln\left|\frac{1+x}{1-x}\right|+x .
\]

So

\[
F_3(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .
\]

For \(x\to0\) the second term tends to \(\tfrac12\) and \(F_3\to1\), as it must.

Near \(2k_F\), \(1-x^2=-y(2+y)\), and to leading order

\[
F_3\simeq\frac12-\frac y2\ln\frac2{|y|},\qquad
\frac{dF_3}{dx}\simeq-\frac12\ln\frac2{|y|}+\frac12 .
\]

The \(+\tfrac12\) comes from differentiating the logarithm. The neglected part of \(F_3\) is of order \(y^2\ln|y|\), so its slope vanishes at \(y=0\). The response is continuous, but its slope tends to \(-\infty\) from both sides. Numerical slopes of the defining integral at \(y=+10^{-2},10^{-3},10^{-4}\) are \(-2.13\), \(-3.30\) and \(-4.45\); the formula gives \(-2.15\), \(-3.30\) and \(-4.45\). On a plot of \(F_3\) itself this is hard to see: between \(y=-0.001\) and \(+0.001\) it falls from 0.5038 to 0.4962.

## Why dimension softens the singularity

The three results have one origin. Near the longest chord, \(\kappa\simeq k_F(1-t^2/2)\), where \(t=k_\perp/k_F\). The singular part of each slice is \(-\ln|y+t^2/2|\), and differentiating it with respect to \(y\) gives \(-1/(y+t^2/2)\). In two dimensions,

\[
\frac{dF_2}{dy}\simeq-\frac1{2\pi}\,\mathrm P\!\int_{-\infty}^{\infty}\frac{dt}{y+t^2/2}=
\begin{cases}-1/\sqrt{2y},&y>0,\\0,&y<0.\end{cases}
\]

In three dimensions the measure is \(t\,dt\), and up to a cutoff \(t_c\) of order one,

\[
\frac{dF_3}{dy}\simeq-\frac12\,\mathrm P\!\int_0^{t_c}\frac{t\,dt}{y+t^2/2}\simeq-\frac12\ln\frac1{|y|}+\text{const}.
\]

The slope thus goes as \(1/|y|\) in 1D, \(y^{-1/2}\) in 2D and a logarithm in 3D: each transverse direction removes half a power. The softening comes from the curvature of the Fermi surface. If \(\kappa\) did not vary with \(\mathbf k_\perp\), all slices would diverge together and the one-dimensional logarithm would survive.

## From the response to the phonon

Let the ion displacement along \(\mathbf q\) be \(2u\sin(\mathbf q\cdot\mathbf r)\). The ion density changes as its divergence, so the potential on the electrons is \(2V\cos(\mathbf q\cdot\mathbf r)\), with amplitude \(V=gu\). The electron density changes by \(2n\cos(\mathbf q\cdot\mathbf r)\). With ion mass density \(\rho\), bare frequency \(\Omega\) (electron density held uniform) and mean-field electron repulsion \(v\), the average potential energy per unit volume is

\[
E=\rho\Omega^2u^2+2gun+\frac{n^2}{\chi}+vn^2 .
\]

The averages use \(\langle\cos^2\rangle=\langle\sin^2\rangle=\tfrac12\). The term \(n^2/\chi\) is the cost of a density wave without repulsion: minimizing \(2Vn+n^2/\chi\) gives \(n=-\chi V\) and energy \(-\chi V^2\), as found above. Minimizing the full \(E\) over \(n\),

\[
gu+\frac n\chi+vn=0\quad\Rightarrow\quad n=-\frac{\chi gu}{1+v\chi},\qquad
E=\left[\rho\Omega^2-\frac{g^2\chi}{1+v\chi}\right]u^2 .
\]

The kinetic energy is \(\rho\dot u^2\), so the bracket equals \(\rho\omega^2\). With \(\lambda=g^2N_d/\rho\Omega^2\) and \(U=vN_d\),

\[
\frac{\omega^2}{\Omega^2}=1-\frac{\lambda F_d}{1+UF_d}.
\]

I treat \(\lambda\) and \(U\) as constants near \(2k_F\), assuming they vary smoothly there. The repulsion is kept at the Hartree level only: exchange and correlation are left out. The formula was tested in one dimension by diagonalizing electrons on a ring self-consistently and taking \(\omega^2\) from the energy. For \(\lambda=0.5\), \(U=1\) and \(x=0.7025\), this gives 0.72307, against 0.72306 from the formula.

The derivative of the right side with respect to \(F_d\) is \(-\lambda/(1+UF_d)^2\). Where \(F_d\) is finite, its singularity passes to the phonon with a finite factor and reversed sign. In 2D and 3D,

\[
\frac{\omega^2}{\Omega^2}\simeq1-\frac{\lambda}{1+U}+\frac{\lambda\sqrt{2y}}{(1+U)^2}\quad(\text{2D},\,y>0),
\]

\[
\frac{d(\omega/\Omega)}{dx}\simeq\frac{\lambda\left[\tfrac12\ln(2/|y|)-\tfrac12\right]}{2(\omega/\Omega)(1+U/2)^2}\quad(\text{3D}).
\]

In 1D, \(F_1\) diverges and the repulsion matters. For \(U=0\), \(\omega^2\) itself falls logarithmically. For \(U>0\), rewriting the fraction gives

\[
\frac{\omega^2}{\Omega^2}=1-\frac\lambda U+\frac{\lambda}{U(1+UF_1)},
\]

a cusp that closes as the inverse of a logarithm. If \(\lambda>U\), \(\omega^2\) becomes negative where \(F_1>1/(\lambda-U)\), which for a narrow window means

\[
|y|<2\exp\left[-\frac{2}{\lambda-U}\right].
\]

There the evenly spaced chain is not an energy minimum: this is the Peierls instability. Harmonic theory finds it but does not give the size of the resulting distortion. The threshold \(\lambda>U\) and the finite limit \(1-\lambda/U\) belong to the Hartree treatment. In one dimension the exchange term near \(2k_F\) involves the repulsion at small wavevector and has the opposite sign. It halves the effect of a contact repulsion, and for a repulsion much stronger at small wavevector than at \(2k_F\) it can raise the response above the free value. It can also make the uniform state unstable to a spin density wave. The threshold is therefore not a stability rule for real chains.

## Numbers for one set of parameters

Take \(k_F=1\) Å\(^{-1}\), the free-electron mass, \(\hbar\Omega=20\) meV, \(\lambda=0.5\) and \(U=1\), the same in each dimension.

In 2D, \(F_2=1\) at \(2k_F\), so \(\omega^2/\Omega^2=1-0.5/2=0.75\) and \(\hbar\omega=20\sqrt{0.75}=17.32\) meV (4.19 THz). The energy is the same at \(y=-0.01\) and rises to 17.54 meV at \(y=+0.01\).

In 3D, \(F_3=\tfrac12\), so \(\omega^2/\Omega^2=1-0.25/1.5=0.833\) and \(\hbar\omega=18.26\) meV (4.41 THz). The energies at \(y=\mp0.01\) are 18.19 and 18.32 meV, with no visible kink. The anomaly is in the slope \(d(\omega/\Omega)/dx\), which grows from 0.268 at \(y=0.01\) to 0.403 at \(y=0.001\).

In 1D the static limit at \(2k_F\) is \(20\sqrt{1-0.5}=14.14\) meV (3.42 THz), but at \(y=\pm0.01\) the energy is still about 16 meV. Even at \(y=10^{-6}\), \(\omega/\Omega\) lies 0.042 above its limit.

Without repulsion, \(U=0\), the chain is unstable. The estimate is \(|y|<2e^{-4}=0.037\); the full \(F_1\) gives \(-0.0425<y<0.0327\), or \(q\) from 1.915 to 2.065 Å\(^{-1}\). The asymmetry follows from the edge condition \(F_1=2\), which reads \(|y|=(2+y)\,e^{-4}e^{-4y}\). The factor \(e^{-4y}\), which comes from the \(1/2x\) in \(F_1\), widens the window for \(y<0\) and narrows it for \(y>0\). It outweighs the opposite effect of \(2+y=2(1+y/2)\).

## How close to \(2k_F\) the static result holds

The ions do move. In a potential varying as \(\cos\omega t\), an electron can absorb or emit \(\hbar\omega\). First-order time-dependent perturbation theory then replaces each \(1/\Delta\), with \(\Delta=\varepsilon_{k+q}-\varepsilon_k\), by

\[
\frac12\left[\frac1{\Delta-\hbar\omega}+\frac1{\Delta+\hbar\omega}\right].
\]

With \(W=2m\omega/\hbar\), the 1D integral gives the real part

\[
F_1=\frac1{4x}\sum_{\pm}\ln\left|\frac{q^2+2k_Fq\mp W}{q^2-2k_Fq\mp W}\right| .
\]

The singularities now lie at \(q^2-2k_Fq=\pm W\). Since \(q^2-2k_Fq=4k_F^2y(1+y)\) and \(W/k_F^2=\hbar\omega/E_F\), they are at \(y\simeq\pm y_d\), with \(y_d=\hbar\omega/4E_F\). At \(2k_F\) itself the real part is finite: for \(W\ll k_F^2\) it is \(\tfrac12\ln(8k_F^2/W)=\tfrac12\ln(2/y_d)\).

Here \(E_F=3.81\) eV, so for \(\hbar\omega=20\) meV, \(y_d=0.020/(4\times3.81)=0.0013\) and \(F_1=3.66\) at \(2k_F\) instead of infinity. The static curves are reliable for \(|y|\gg y_d\), and the 14.14 meV above is the limit of the static curve, not the frequency of a moving lattice at \(2k_F\). There the phonon can decay into electron-hole pairs and is damped. Using its own energy in \(y_d\) gives a real part \(F_1\approx3.8\) and a peak near 15.5 meV. The longest chord in 2D and 3D is a one-dimensional sea of the same half-width, so the same scale applies there. The 1D value at \(y=10^{-6}\), the 2D value at the cusp \(y=0\) and the 3D slope at \(y=0.001\) all lie within this scale, so they too describe the static curve, not the moving lattice. At the edges of the unstable window \(\omega=0\), the scale \(y_d\) vanishes and the static criterion stands.

Temperature also rounds the anomaly. A thermal occupation is an average of sharp Fermi seas whose edges spread over an energy of order \(k_BT\), where \(k_B\) is Boltzmann's constant. Since \(\chi\) is linear in \(f\), it is averaged in the same way. An energy shift \(\delta E\) moves \(k_F\) by the fraction \(\delta E/2E_F\), so the singularity is smeared over \(|y|\sim k_BT/2E_F\). The sharp forms require \(|y|\) to be well above this scale too.

## Computed values

```
k_F = 1.0 1/angstrom, 2k_F = 2.0 1/angstrom
Fermi energy = 3.8100 eV
bare phonon energy = 20.0 meV, lam = 0.5, U = 1.0
largest error, closed forms vs definition = 8.9e-16
response F_d from the definition (dimensionless)
 y=-0.100: F1=1.6358 F2=1.0000 F3=0.65540
 y=-0.010: F1=2.6734 F2=1.0000 F3=0.52660
 y=-0.001: F1=3.8040 F2=1.0000 F3=0.50380
 y=+0.001: F1=3.7969 F2=0.9553 F3=0.49620
 y=+0.010: F1=2.6254 F2=0.8596 F3=0.47361
 y=+0.100: F1=1.3839 F2=0.5834 F3=0.35469
leading forms (dimensionless)
 y=-0.010: F1=2.6492 F2=1.0000 F3=0.52649
 y=+0.010: F1=2.6492 F2=0.8586 F3=0.47351
3D slope dF3/dx: numerical, leading form
 y=-0.0100: -2.1693, -2.1492
 y=-0.0010: -3.3043, -3.3005
 y=-0.0001: -4.4530, -4.4517
 y=+0.0001: -4.4522, -4.4517
 y=+0.0010: -3.2982, -3.3005
 y=+0.0100: -2.1313, -2.1492
ring test of (omega/Omega)^2: diagonalization, formula
 x=0.7025: 0.72307, 0.72306
 x=1.2975: 0.77970, 0.77969
phonon energy in meV at y = -0.01, 0, +0.01
 1D: 15.951, 14.142, 15.974
 1D at 2k_F: 3.420 THz
 2D: 17.321, 17.321, 17.537
 2D at 2k_F: 4.188 THz
 3D: 18.194, 18.257, 18.323
 3D at 2k_F: 4.415 THz
3D phonon slope d(omega/Omega)/dx: numerical, leading form
 y=-0.010: 0.2558, 0.2616
 y=-0.001: 0.4004, 0.4017
 y=+0.001: 0.4033, 0.4017
 y=+0.010: 0.2678, 0.2616
1D, U=0: unstable from y = -0.0425 to 0.0327
1D, U=0: leading half-width = 0.0366
1D, U=0: unstable q from 1.9150 to 2.0653 1/angstrom
1D, U=1: (omega/Omega) minus its limit at y=1e-2, 1e-4, 1e-6
 0.0916, 0.0571, 0.0416
dynamic scale y_d = 0.001312, exact upper pole = 0.001311
dynamic F1 at 2k_F for the bare phonon energy = 3.6645
```
